# Thermal Stress in an Aluminium Line Enclosed by Rigid Material: a program that tests the result

```python
# Result under test: a line bonded inside an elastically rigid enclosure and
# cooled by D carries the hydrostatic tension 3*B*mismatch*D.
# B: bulk modulus; mismatch: linear expansion of line minus enclosure;
# D: positive temperature drop; e = mismatch*D: elastic strain per axis.
# Moduli are in GPa, printed stresses in MPa; tension is positive.
# The compliant enclosure is a wide matrix around a long round line whose
# axial length is set by the substrate.
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar
from scipy.spatial.transform import Rotation

B = 76.0
mismatch = 21e-6
D = 100.0
# Rough typical values for the supporting estimates
alpha_line, alpha_enclosure = 24e-6, 3e-6
C11, C12, C44 = 107.0, 60.5, 28.0
G_line = 26.0
B_prime = 5.0
G_matrix, lame_matrix = 30.0, 15.0
surface_energy = 1.0      # J/m^2
line_length = 100.0       # micrometres

e = mismatch * D
theta = 3 * e
sigma = B * theta         # GPa
assert np.isclose(alpha_line - alpha_enclosure, mismatch)
assert abs(1000 * sigma - 480) < 5


def von_mises(stress):
    deviator = stress - np.trace(stress) / 3 * np.eye(3)
    return np.sqrt(1.5 * np.sum(deviator**2))


# Hydrostatic result from the full cubic stiffness tensor, random grains
I = np.eye(3)
cubic = (C12 * np.einsum('ij,kl->ijkl', I, I)
         + C44 * (np.einsum('ik,jl->ijkl', I, I)
                  + np.einsum('il,jk->ijkl', I, I)))
for n in range(3):
    cubic[n, n, n, n] += C11 - C12 - 2 * C44
rng = np.random.default_rng(4)
largest_mises = 0.0
total_strain = -alpha_enclosure * D * I
free_strain = -alpha_line * D * I
for seed in range(20):
    R = Rotation.random(random_state=seed).as_matrix()
    C = np.einsum('ai,bj,ck,dl,ijkl->abcd', R, R, R, R, cubic,
                  optimize=True)
    stress = np.einsum('ijkl,kl->ij', C, total_strain - free_strain)
    assert np.allclose(stress, sigma * I, atol=1e-10)
    largest_mises = max(largest_mises, von_mises(stress))
    plastic = rng.normal(size=(3, 3)) * 1e-3
    plastic = (plastic + plastic.T) / 2
    plastic -= np.trace(plastic) / 3 * I
    flowed = np.einsum('ijkl,kl->ij', C,
                       total_strain - free_strain - plastic)
    assert np.isclose(np.trace(flowed) / 3, sigma, rtol=1e-9)
    assert von_mises(flowed) > 1e-3

# One, two or three clamped directions; the other faces carry no traction
young = 9 * B * G_line / (3 * B + G_line)
poisson = (3 * B - 2 * G_line) / (2 * (3 * B + G_line))
lame_line = B - 2 * G_line / 3
normal_stiffness = lame_line * np.ones((3, 3)) + 2 * G_line * np.eye(3)
clamped_formula = [young * e, young * e / (1 - poisson),
                   young * e / (1 - 2 * poisson)]
for count in (1, 2, 3):
    strain = np.full(3, e)
    if count < 3:
        loaded = normal_stiffness[count:, :count] @ strain[:count]
        strain[count:] = np.linalg.solve(
            normal_stiffness[count:, count:], -loaded)
    stress = normal_stiffness @ strain
    assert np.allclose(stress[:count], clamped_formula[count - 1], rtol=1e-9)
assert np.isclose(clamped_formula[2], sigma)

# Finite strain with bulk modulus B + B_prime*pressure
J = ((1 - alpha_enclosure * D) / (1 - alpha_line * D))**3
sigma_finite = B / B_prime * (1 - J**(-B_prime))
path = solve_ivp(lambda x, s: B - B_prime * s, (0, np.log(J)), [0.0],
                 rtol=1e-10, atol=1e-13)
assert np.isclose(path.y[0, -1], sigma_finite, rtol=1e-7)


def enclosure_formula(G, Gm):
    wall = 3 * B * e / (2 * (B + G / 3 + Gm))
    in_plane = 2 * Gm * wall
    axial = 3 * B * e - 2 * (B - 2 * G / 3) * wall
    return wall, in_plane, axial


def enclosure_finite_elements(G, Gm, lame_m):
    # Radial displacement from the minimum of the elastic energy;
    # radius of line = 1, outer radius of matrix = 100.
    r = np.concatenate([np.linspace(0, 1, 21),
                        np.geomspace(1, 100, 1001)[1:]])
    K = np.zeros((len(r), len(r)))
    force = np.zeros(len(r))
    lame = B - 2 * G / 3
    for k in range(len(r) - 1):
        h, mid = r[k + 1] - r[k], (r[k + 1] + r[k]) / 2
        inside = mid < 1
        la, g = (lame, G) if inside else (lame_m, Gm)
        gradient = np.array([[-1 / h, 1 / h], [0.5 / mid, 0.5 / mid]])
        elastic = np.array([[la + 2 * g, la], [la, la + 2 * g]])
        K[k:k + 2, k:k + 2] += gradient.T @ elastic @ gradient * mid * h
        if inside:
            initial = np.full(2, (3 * la + 2 * g) * e)
            force[k:k + 2] -= gradient.T @ initial * mid * h
    u = np.zeros(len(r))
    u[1:-1] = np.linalg.solve(K[1:-1, 1:-1], force[1:-1])
    k = 10
    radial = (u[k + 1] - u[k]) / (r[k + 1] - r[k])
    hoop = (u[k + 1] + u[k]) / (r[k + 1] + r[k])
    trace = 3 * e + radial + hoop
    return (-u[20], lame * trace + 2 * G * (e + radial),
            lame * trace + 2 * G * e)


wall, in_plane, axial = enclosure_formula(G_line, G_matrix)
mean_compliant = (2 * in_plane + axial) / 3
mean_formula = sigma * (1 - B / (B + G_line / 3 + G_matrix))
for lame_m in (lame_matrix, 4 * lame_matrix):
    numeric = enclosure_finite_elements(G_line, G_matrix, lame_m)
    assert np.allclose(numeric, (wall, in_plane, axial), rtol=2e-3)
    assert np.isclose((2 * numeric[1] + numeric[2]) / 3,
                      mean_formula, rtol=2e-3)
rigid = enclosure_finite_elements(G_line, 1e6, 1e6)
assert np.allclose(rigid[1:], sigma, rtol=1e-3)

# Line that has lost its shear stress by plastic flow
relaxed = sigma * G_matrix / (G_matrix + B)
fluid = enclosure_finite_elements(0.01, G_matrix, lame_matrix)
assert np.allclose(fluid[1:], relaxed, rtol=2e-3)

# Matrix shear modulus that brings the mean stress within 5 percent
G_needed = B / 0.05 - B - G_line / 3
stiff = enclosure_finite_elements(G_line, G_needed, G_needed)
assert np.isclose((2 * stiff[1] + stiff[2]) / 3, 0.95 * sigma, rtol=1e-3)

# Void volume once the whole line has relaxed to zero stress, and the
# radius above which a void lowers its energy by growing at fixed stress
void_fraction = 1 - 1 / J
free_line_volume = (1 - alpha_line * D)**3
enclosure_volume = (1 - alpha_enclosure * D)**3
assert np.isclose(void_fraction * enclosure_volume,
                  enclosure_volume - free_line_volume, rtol=1e-9)
assert np.isclose(void_fraction, theta, rtol=0.01)
critical_radius = 2 * surface_energy / sigma   # J/m^2 / GPa = nm
barrier = minimize_scalar(
    lambda a: -(4 * np.pi * a**2 * surface_energy
                - 4 * np.pi / 3 * a**3 * sigma),
    bounds=(0.5, 10), method='bounded', options={'xatol': 1e-8})
assert np.isclose(barrier.x, critical_radius, rtol=1e-5)

print("GIVEN VALUES")
print(f"Bulk modulus: {B:.0f} GPa")
print(f"Linear expansion mismatch: {mismatch*1e6:.0f} ppm/K")
print(f"Temperature drop: {D:.0f} K")
print("ROUGH TYPICAL VALUES")
print(f"Expansion of line: {alpha_line*1e6:.0f} ppm/K")
print(f"Expansion of enclosure: {alpha_enclosure*1e6:.0f} ppm/K")
print(f"Cubic constants C11, C12, C44: {C11}, {C12}, {C44} GPa")
print(f"Shear modulus of line: {G_line:.0f} GPa")
print(f"Pressure derivative of bulk modulus: {B_prime:.0f} (no unit)")
print(f"Shear modulus of matrix: {G_matrix:.0f} GPa")
print(f"First Lame constant of matrix: {lame_matrix:.0f} GPa")
print(f"Surface energy: {surface_energy:.1f} J/m^2")
print("RIGID ENCLOSURE")
print(f"Elastic strain per axis: {100*e:.2f} %")
print(f"Elastic volume strain: {100*theta:.2f} %")
print(f"Hydrostatic tension: {1000*sigma:.1f} MPa")
print(f"Same, converted: {sigma:.3f} GPa")
print(f"Largest von Mises stress below 0.001 MPa: "
      f"{1000*largest_mises < 0.001}")
print("CLAMPING COMPARISON")
print(f"Young's modulus of line: {young:.1f} GPa")
print(f"Poisson ratio of line: {poisson:.3f} (no unit)")
for count, value in enumerate(clamped_formula, 1):
    print(f"Stress, {count} clamped direction(s): {1000*value:.1f} MPa")
print("NEGLECTED EFFECTS")
print(f"Volume ratio J: {J:.6f} (no unit)")
print(f"Finite-strain tension: {1000*sigma_finite:.1f} MPa")
print(f"Finite-strain change: {100*(sigma_finite/sigma-1):.1f} %")
print(f"Stress change per 1 ppm/K: {1000*3*B*1e-6*D:.1f} MPa")
print(f"Compliant matrix, inward wall strain: {100*wall:.3f} %")
print(f"Compliant matrix, in-plane stress: {1000*in_plane:.1f} MPa")
print(f"Compliant matrix, axial stress: {1000*axial:.1f} MPa")
print(f"Compliant matrix, mean stress: {1000*mean_compliant:.1f} MPa")
print(f"Mean stress / rigid result: {mean_compliant/sigma:.3f} (no unit)")
print(f"Compliant matrix, von Mises: {1000*abs(axial-in_plane):.1f} MPa")
print(f"Compliant matrix, fully relaxed line: {1000*relaxed:.1f} MPa")
print(f"Matrix shear modulus for 5% error: {G_needed:.0f} GPa")
print(f"Void fraction if the whole line is stress-free: {100*void_fraction:.2f} %")
print(f"Line length considered: {line_length:.0f} micrometres")
print(f"Full-width gap of the same volume: {line_length*void_fraction:.2f} "
      "micrometres")
print(f"Critical void radius at rigid stress: {critical_radius:.1f} nm")
print("all good")
```

Output:

```
GIVEN VALUES
Bulk modulus: 76 GPa
Linear expansion mismatch: 21 ppm/K
Temperature drop: 100 K
ROUGH TYPICAL VALUES
Expansion of line: 24 ppm/K
Expansion of enclosure: 3 ppm/K
Cubic constants C11, C12, C44: 107.0, 60.5, 28.0 GPa
Shear modulus of line: 26 GPa
Pressure derivative of bulk modulus: 5 (no unit)
Shear modulus of matrix: 30 GPa
First Lame constant of matrix: 15 GPa
Surface energy: 1.0 J/m^2
RIGID ENCLOSURE
Elastic strain per axis: 0.21 %
Elastic volume strain: 0.63 %
Hydrostatic tension: 478.8 MPa
Same, converted: 0.479 GPa
Largest von Mises stress below 0.001 MPa: True
CLAMPING COMPARISON
Young's modulus of line: 70.0 GPa
Poisson ratio of line: 0.346 (no unit)
Stress, 1 clamped direction(s): 147.0 MPa
Stress, 2 clamped direction(s): 225.0 MPa
Stress, 3 clamped direction(s): 478.8 MPa
NEGLECTED EFFECTS
Volume ratio J: 1.006328 (no unit)
Finite-strain tension: 472.0 MPa
Finite-strain change: -1.4 %
Stress change per 1 ppm/K: 22.8 MPa
Compliant matrix, inward wall strain: 0.209 %
Compliant matrix, in-plane stress: 125.3 MPa
Compliant matrix, axial stress: 233.8 MPa
Compliant matrix, mean stress: 161.5 MPa
Mean stress / rigid result: 0.337 (no unit)
Compliant matrix, von Mises: 108.6 MPa
Compliant matrix, fully relaxed line: 135.5 MPa
Matrix shear modulus for 5% error: 1435 GPa
Void fraction if the whole line is stress-free: 0.63 %
Line length considered: 100 micrometres
Full-width gap of the same volume: 0.63 micrometres
Critical void radius at rigid stress: 4.2 nm
all good
```
